# Equivalent Oxide Thickness of a Silica and Hafnia Gate Stack: verification in Python

```python
"""Equivalent oxide thickness (EOT) of a silica/hafnia stack.

Result under test:  t_eq = t_s + (kappa_s / kappa_h) * t_h
  t_s, t_h          thickness of the silica and hafnia films
  kappa_s, kappa_h  their relative permittivities
  t_eq              thickness of one silica film with equal capacitance
Independent road: Poisson's equation is solved on a mesh, and t_eq is
found by matching the plate charge of a single silica film to the stack.
The solver works in atomic units (4 pi eps0 = 1, e = 1).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0] * 1e10       # angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]  # eV
CELLS = 40                                                   # per film


def solve_stack(films, drop_ev=1.0):
    """Solve Poisson's equation; films = [(angstrom, kappa)] from the gate.

    Returns node potentials (eV), cell widths (angstrom), plate charge
    (e/angstrom^2) and capacitance from field energy (atomic units).
    """
    width = np.concatenate([np.full(CELLS, t / BOHR / CELLS)
                            for t, _ in films])
    kappa = np.concatenate([np.full(CELLS, k) for _, k in films])
    n = len(width)
    matrix = np.zeros((n + 1, n + 1))
    for i in range(n):
        stiff = kappa[i] / (4 * np.pi * width[i])
        matrix[i:i + 2, i:i + 2] += stiff * np.array([[1, -1], [-1, 1]])
    phi = np.zeros(n + 1)
    phi[0] = drop_ev / HARTREE
    phi[1:n] = np.linalg.solve(matrix[1:n, 1:n],
                               -matrix[1:n, 0] * phi[0])
    field = -np.diff(phi) / width
    charge = kappa[0] * field[0] / (4 * np.pi)
    energy = np.sum(kappa * field**2 * width) / (8 * np.pi)
    cap_energy = 2 * energy / phi[0]**2
    return phi * HARTREE, width * BOHR, charge / BOHR**2, cap_energy


def eot_by_matching(films, kappa_ref):
    """Silica thickness (angstrom) whose plate charge equals the stack's."""
    target = solve_stack(films)[2]
    return brentq(lambda t: solve_stack([(t, kappa_ref)])[2] / target - 1,
                  0.5, 60.0, xtol=1e-11)


def eot_formula(t_s, k_s, t_h, k_h):
    return t_s + k_s / k_h * t_h


t_s, k_s = 5.0, 3.9
t_h, k_h = 20.0, 20.0
drop = 1.0
stack = [(t_h, k_h), (t_s, k_s)]

# EOT from its definition against the formula, and against the claim
eot = eot_by_matching(stack, k_s)
assert abs(eot - eot_formula(t_s, k_s, t_h, k_h)) < 1e-7
assert abs(eot / 10 - 0.89) < 1e-8

# a second stack, in which thickness and permittivity differ in number
other = eot_by_matching([(31.0, 12.0), (7.0, k_s)], k_s)
assert abs(other - eot_formula(7.0, k_s, 31.0, 12.0)) < 1e-7

# the order of the films does not matter
assert abs(eot_by_matching(stack[::-1], k_s) - eot) < 1e-7

# fields, drops and charge from the mesh against the derived relations
phi, width, charge, cap_energy = solve_stack(stack, drop)
field = -np.diff(phi) / width
field_h, field_s = field[:CELLS], field[CELLS:]
assert np.ptp(field_h) < 1e-9 and np.ptp(field_s) < 1e-9
E_h, E_s = field_h.mean(), field_s.mean()
drop_h, drop_s = phi[0] - phi[CELLS], phi[CELLS] - phi[-1]
assert abs(E_s / E_h - k_h / k_s) < 1e-7
assert abs(drop_s / drop - t_s / eot_formula(t_s, k_s, t_h, k_h)) < 1e-8

# capacitance: plate charge, field energy, and the series rule in SI units
cap_charge = charge * BOHR**2 / (drop / HARTREE)
assert abs(cap_charge / cap_energy - 1) < 1e-8
cap_si = charge * 1e20 * const.e / drop                      # F/m^2
series_si = const.epsilon_0 / ((t_s / k_s + t_h / k_h) * 1e-10)
assert abs(cap_si / series_si - 1) < 1e-7

# thinning each film by 1 angstrom, and very large hafnia permittivity
eot_thin_s = eot_by_matching([(t_h, k_h), (t_s - 1, k_s)], k_s)
eot_thin_h = eot_by_matching([(t_h - 1, k_h), (t_s, k_s)], k_s)
assert abs((eot - eot_thin_s) - 1) < 1e-6
assert abs((eot - eot_thin_h) - k_s / k_h) < 1e-6
eot_limit = eot_by_matching([(t_h, 1e6), (t_s, k_s)], k_s)
assert abs(eot_limit - t_s) < 1e-3       # remainder is 3.9*20/1e6

# the mistaken thickness-averaged permittivity gives too small an EOT
k_mean = (t_s * k_s + t_h * k_h) / (t_s + t_h)
eot_wrong = k_s * (t_s + t_h) / k_mean
assert eot_wrong < eot - 1

print(f"silica thickness              {t_s:.1f} angstrom")
print(f"silica relative permittivity  {k_s:.1f} (no unit)")
print(f"hafnia thickness              {t_h:.1f} angstrom")
print(f"hafnia relative permittivity  {k_h:.1f} (no unit)")
print(f"total physical thickness      {t_s + t_h:.1f} angstrom")
print(f"permittivity ratio silica/hafnia  {k_s / k_h:.3f} (no unit)")
print(f"hafnia contribution to EOT    {k_s / k_h * t_h:.2f} angstrom")
print(f"EOT from formula   {eot_formula(t_s, k_s, t_h, k_h):.4f} angstrom")
print(f"EOT from Poisson matching     {eot:.4f} angstrom")
print(f"EOT converted                 {eot / 10:.2f} nm")
print(f"potential-energy drop applied {drop:.2f} eV")
print(f"drop across silica            {drop_s:.3f} eV")
print(f"drop across hafnia            {drop_h:.3f} eV")
print(f"energy gradient in silica     {E_s:.4f} eV/angstrom")
print(f"energy gradient in hafnia     {E_h:.4f} eV/angstrom")
print(f"gradient ratio silica/hafnia  {E_s / E_h:.3f} (no unit)")
print(f"plate charge                  {charge:.6f} e/angstrom^2")
print(f"capacitance per area          {cap_si * 100:.2f} microfarad/cm^2")
print(f"EOT, silica thinner by 1 angstrom  {eot_thin_s:.3f} angstrom")
print(f"EOT, hafnia thinner by 1 angstrom  {eot_thin_h:.3f} angstrom")
print(f"EOT, hafnia permittivity 1e6  {eot_limit:.3f} angstrom")
print(f"thickness-averaged permittivity    {k_mean:.2f} (no unit)")
print(f"mistaken EOT from that average     {eot_wrong:.2f} angstrom")
print(f"second stack (7 silica, 31 at 12): EOT {other:.3f} angstrom")
print("all assertions hold")
```

It prints:

```
silica thickness              5.0 angstrom
silica relative permittivity  3.9 (no unit)
hafnia thickness              20.0 angstrom
hafnia relative permittivity  20.0 (no unit)
total physical thickness      25.0 angstrom
permittivity ratio silica/hafnia  0.195 (no unit)
hafnia contribution to EOT    3.90 angstrom
EOT from formula   8.9000 angstrom
EOT from Poisson matching     8.9000 angstrom
EOT converted                 0.89 nm
potential-energy drop applied 1.00 eV
drop across silica            0.562 eV
drop across hafnia            0.438 eV
energy gradient in silica     0.1124 eV/angstrom
energy gradient in hafnia     0.0219 eV/angstrom
gradient ratio silica/hafnia  5.128 (no unit)
plate charge                  0.002422 e/angstrom^2
capacitance per area          3.88 microfarad/cm^2
EOT, silica thinner by 1 angstrom  7.900 angstrom
EOT, hafnia thinner by 1 angstrom  8.705 angstrom
EOT, hafnia permittivity 1e6  5.000 angstrom
thickness-averaged permittivity    16.78 (no unit)
mistaken EOT from that average     5.81 angstrom
second stack (7 silica, 31 at 12): EOT 17.075 angstrom
all assertions hold
```
